# Ramo-Shockley current of a planar p-i-n diode: one electron-hole pair, solved in full

I want the terminal current of a particle simulation at each instant, and I want to know how it relates to the number of carriers that reach the contacts. A reverse-biased model p-i-n diode with a single electron-hole pair in flight is enough: Poisson's equation can be solved by hand, and the current can be read off without using the general theorem.

## Conventions and premises

The depleted i-layer fills $0<x<L$ and has cross-section $A$. I treat the n⁺ layer at $x=0$ and the p⁺ layer at $x=L$ as equipotential plates that absorb every carrier reaching them. The potential drop

$$U=\phi(0)-\phi(L)>0$$

is constant in time. The field is quasi-static, $\mathbf E=-\nabla\phi$, and the permittivity $\varepsilon$ is uniform. At the side walls the normal field vanishes and no carrier passes.

The elementary charge is $q>0$. Carrier $i$ has the signed charge $q_i=\pm q$ and the signed velocity $v_i$ along $x$. Current is positive along $+x$, so it enters the device at n⁺ and leaves at p⁺. Holes drift towards $+x$, electrons towards $-x$, and both motions carry positive current. Dopant charge is fixed in place and in time. Generation creates an electron and a hole at the same point.

## The general statement

Charge conservation and Gauss's law give

$$\nabla\cdot\left(\mathbf J+\varepsilon\,\frac{\partial\mathbf E}{\partial t}\right)=0 .$$

Nothing leaves through the side walls, so the total current $I(t)$ through a cross-section is the same at every $x$. I may therefore average it over $x$:

$$I=\frac1L\int_0^L\!dx\int_A\! dA\,\left(J_x+\varepsilon\frac{\partial E_x}{\partial t}\right).$$

For point carriers the volume integral of $J_x$ is $\sum_i q_iv_i$. In the second term, $\int_0^L E_x\,dx=U$ along every line normal to the plates. The term is thus $(\varepsilon A/L)\,dU/dt$, which is zero at fixed bias. What remains is

$$\boxed{I(t)=\frac1L\sum_i q_i v_i(t)}$$

The sum runs over all carriers between the plates, with the sign of each charge kept. For carriers of a single type with charge $q$ it becomes $(q/L)\sum_i v_i$.

## The smallest model

One pair is created at $x=a$ at time $t=0$. I let the electron move at constant speed $v_n$ and the hole at constant speed $v_p$, both independent of the field:

$$x_e=a-v_nt,\qquad x_h=a+v_pt .$$

They reach their plates at

$$t_n=\frac{a}{v_n},\qquad t_p=\frac{L-a}{v_p}.$$

Let $E(x,t)$ be the field component $E_x$ averaged over the cross-section. Since the normal field vanishes at the side walls, the averaged Gauss law is one-dimensional, and each point charge acts in it as a sheet of charge density $q_i/A$. I also allow a uniform dopant charge density $\rho_0$.

**Both carriers in flight.** The field drops by $q/(\varepsilon A)$ at the electron and rises by the same amount at the hole. With $\int_0^LE\,dx=U$ this fixes

$$E_{\rm out}=\frac UL+\frac{q(x_h-x_e)}{\varepsilon AL}+\frac{\rho_0}{\varepsilon}\left(x-\frac L2\right)$$

outside the pair, and

$$E_{\rm in}=E_{\rm out}-\frac{q}{\varepsilon A}$$

between the two carriers. At a plane that no carrier is crossing, the whole current is displacement current:

$$I=\varepsilon A\,\frac{\partial E}{\partial t}=\frac{q}{L}\,\frac{d(x_h-x_e)}{dt}=\frac{q(v_n+v_p)}{L}.$$

The bias $U$, the dopant density $\rho_0$, the permittivity and the area have all dropped out.

**Hole alone.** Once the electron is absorbed, the field to the left of the hole is

$$E=\frac UL-\frac{q}{\varepsilon A}\left(1-\frac{x_h}{L}\right)+\frac{\rho_0}{\varepsilon}\left(x-\frac L2\right),$$

and its time derivative gives $I=qv_p/L$.

**Electron alone.** If the hole is absorbed first, the field to the left of the electron is

$$E=\frac UL+\frac{q}{\varepsilon A}\left(1-\frac{x_e}{L}\right)+\frac{\rho_0}{\varepsilon}\left(x-\frac L2\right),$$

and $I=qv_n/L$.

In all three cases Poisson's equation returns the boxed formula. The hole contributes $(+q)(+v_p)/L$ and the electron $(-q)(-v_n)/L$.

**A plane that is crossed.** I place a plane at $b$ with $a<b<L$. When the hole passes, the conduction charge through the plane is $+q$. At the same instant the field there changes from $E_{\rm out}$ to $E_{\rm in}$, which is a displacement charge of $-q$. The two spikes cancel. With both carriers still in flight after the passage, the total charge that has gone through the plane since $t=0$ is

$$\varepsilon A\,[E_{\rm in}(b,t)-E(b,0^-)]+q=\frac{q(x_h-x_e)}{L},$$

where $E(b,0^-)$ is the field before the pair was created. This is the same charge as at a plane outside the pair.

## One pair delivers one elementary charge

The electron is in flight for $t_n$ and the hole for $t_p$. The charge in the external circuit is

$$\int I\,dt=\frac qL\,(v_nt_n+v_pt_p)=\frac qL\,[a+(L-a)]=q .$$

The electron supplies the fraction $a/L$ and the hole the fraction $1-a/L$. A counter at n⁺ registers one electron per pair, and a counter at p⁺ registers one hole per pair. Each counter therefore also records the charge $q$, but as a single spike at $t_n$ or at $t_p$.

## Numbers

I take $L$ = 10 µm, $a$ = 4 µm, $A$ = 1 µm² and $U$ = 600 V. The assumed speeds are $v_n$ = 2 × 10⁷ cm/s and $v_p$ = 10⁷ cm/s, and the assumed relative permittivity is 10. The results below belong to this model.

| Quantity | Value |
|---|---|
| electron transit time $t_n$ | 20 ps |
| hole transit time $t_p$ | 60 ps |
| current with both carriers in flight | 4.81 nA |
| current with the hole alone | 1.60 nA |
| charge from the electron's motion | 0.400 $q$ |
| charge from the hole's motion | 0.600 $q$ |

As a check through the field: just before the electron is absorbed, the field outside the pair has risen by 10.9 V/cm, on top of a mean field $U/L$ of 6.00 × 10⁵ V/cm. Multiplied by $\varepsilon A$, this rise is a charge of 0.600 $q$, which equals the first current step times its duration.

## Long-time mean: estimator against counting

For any number of carriers I define the dipole sum

$$P=\sum_i q_ix_i .$$

Between events, $dP/dt=\sum_iq_iv_i=LI$. Creating a pair at one point leaves $P$ unchanged, and so does absorption at $x=0$. Absorption of a charge $q_i$ at $x=L$ lowers $P$ by $q_iL$. If $C_L(\tau)$ is the net charge that has left through $x=L$ during a window of length $\tau$, then

$$\int_0^\tau I\,dt=C_L(\tau)+\frac{P(\tau)-P(0)}{L}.$$

If there are never more than $n_{\max}$ carriers between the plates, then $|P|\le qLn_{\max}$, and the two mean currents obey

$$\left|\frac1\tau\int_0^\tau I\,dt-\frac{C_L(\tau)}{\tau}\right|\le\frac{2qn_{\max}}{\tau}\;\longrightarrow\;0 .$$

The net charge $C_0$ that enters through $x=0$ differs from $C_L$ by the change in the stored carrier charge $\sum_iq_i$. That change is also bounded, so counting at n⁺ has the same long-time mean.

In the model I now create a new pair at $a$ every $T$ = 120 ps. This is longer than both transit times, so there is one pair at a time. Over each full period the estimator and both counters give

$$\bar I=\frac qT,$$

which is 1.3351 nA.

A window that stops in mid-flight shows the boundary term. I start it just before a generation event and end it $m$ periods plus $\theta$ = 40 ps later. At that moment the last electron has been absorbed and the last hole is still moving. The n⁺ counter has recorded $m+1$ charges and the p⁺ counter $m$. The estimator has collected

$$\frac1q\int_0^{mT+\theta}I\,dt=m+\frac{a+v_p\theta}{L},$$

where the last term is 0.800. The mean currents are:

| $m$ | window (ns) | n⁺ count (nA) | estimator (nA) | p⁺ count (nA) |
|---|---|---|---|---|
| 10 | 1.2400 | 1.4213 | 1.3954 | 1.2921 |
| 100 | 12.040 | 1.3440 | 1.3414 | 1.3307 |
| 1000 | 120.04 | 1.3360 | 1.3358 | 1.3347 |

The estimator lies between the two counts, and all three columns tend to $q/T$. For this choice of $\theta$ the p⁺ count is closer to $q/T$ than the estimator is. The identity promises a common limit, and it does not rank the three at a finite window.

## The same pair on a time grid

A simulation with time step $\Delta t$ can score the mean current of each step from the displacements $\Delta x_i$:

$$I_k=\frac{1}{L\,\Delta t}\sum_iq_i\,\Delta x_i .$$

For a carrier absorbed within the step, $\Delta x_i$ ends at the plate. The displacements then add up to the full paths, and the charge per pair is $q$ for any $\Delta t$. With $\Delta t$ = 8 ps, and with the first step starting at the generation event, the charges per step in units of $q$ are:

| Step | estimator | n⁺ count | p⁺ count |
|---|---|---|---|
| 1 | 0.240 | 0 | 0 |
| 2 | 0.240 | 0 | 0 |
| 3 | 0.160 | 1 | 0 |
| 4 | 0.0800 | 0 | 0 |
| 5 | 0.0800 | 0 | 0 |
| 6 | 0.0800 | 0 | 0 |
| 7 | 0.0800 | 0 | 0 |
| 8 | 0.0400 | 0 | 1 |
| sum | 1 | 1 | 1 |

The remaining steps of the period are empty.

**An error to avoid.** Suppose I score $v_i\Delta t$ for the whole of the step in which a carrier is absorbed. The path then runs past the plate, and the charge per pair becomes

$$\frac{q\,\Delta t}{L}\left(v_n\left\lceil\frac{t_n}{\Delta t}\right\rceil+v_p\left\lceil\frac{t_p}{\Delta t}\right\rceil\right),$$

which is 1.12 $q$ here. The excess does not average out over the periods, because every pair repeats it. Each carrier adds less than $qv\Delta t/L$, with $v$ its speed, so the error vanishes as $\Delta t\to0$. Cutting the path at the plate removes it at any step length.

## Fluctuation of the record

The two records share a mean but differ in shape. I compare their mean squares over one period, in units of $(q/T)^2$. For the instantaneous current the two-step pulse gives

$$\frac{\overline{I^2}}{(q/T)^2}=\frac{T}{L^2}\left[v_n^2t_n+v_p^2t_p+2v_nv_p\min(t_n,t_p)\right],$$

which is 2.64. Averaging over the time steps lowers it to 2.52. A contact counter has one entry $q/\Delta t$ per period, so its mean square is $T/\Delta t$, which is 15.

Subtracting the squared mean, which is 1 in these units, leaves the variances. The standard deviation of the counting record is 3.03 times that of the step-averaged estimator. As $\Delta t\to0$ the counting variance grows as $T/\Delta t$, while the mean square of the estimator stays at or below the value of the pulse formula. This describes the time record. The mean over whole periods is $q/T$ for both, with no scatter, because the pairs arrive periodically.

## Model and general statement side by side

| General statement | One-pair model |
|---|---|
| $I=\frac1L\sum_iq_iv_i$ | $q(v_n+v_p)/L$, then $qv/L$ for the carrier left over, both from Poisson's equation |
| total current is the same at every plane | conduction and displacement spikes cancel at a crossing |
| estimator and p⁺ count differ by $[P(\tau)-P(0)]/L$ in charge | $q(a+v_p\theta)/L$ for a window that ends with the hole in flight |
| common long-time mean | $q/T$ |

The premises behind both columns are parallel equipotential plates at constant $U$, uniform $\varepsilon$, a quasi-static field and closed side walls. The common long-time mean also uses a bounded number of carriers between the plates.